# The static-nucleus assumption behind the power-broadened ESR-STM line

## Statement

In steady state, an electron spin driven at frequency $f$ changes its longitudinal component by

$$\Delta S_z=-S_0\,\frac{s}{1+\delta^2T_2^2+s},\qquad s=\Omega^2T_1T_2,\qquad \Gamma=\frac{\sqrt{1+s}}{\pi T_2}, \tag{1}$$

where $\Gamma$ is the full width at half maximum in $f$. For a Cu atom on MgO whose resonance is a hyperfine quartet, the formula is applied to each line $m=\pm\tfrac12,\pm\tfrac32$ with the detuning

$$\delta=2\pi(f-f_m),\qquad f_m=\nu+ma. \tag{2}$$

The assumption examined here is the second part of (2): the nucleus acts on the electron as a static field along $z$. When it is dropped, the first correction is a displacement of each line,

$$f_m=\nu+ma+\Delta_m,\qquad \Delta_m=\frac{a^2}{2\nu}\left(\frac{15}{4}-m^2\right). \tag{3}$$

The same mixing of electron and nuclear spin weakens the drive, and the width becomes, to second order in $a/\nu$,

$$\Gamma_m=\Gamma\left[1-\frac{s}{2(1+s)}\,\frac{\Delta_m}{\nu}\right]. \tag{4}$$

## Conventions and premises

- Spins are dimensionless. The electron has $S=\tfrac12$; the four lines correspond to a nuclear spin $I=\tfrac32$.
- $\nu$ is the electron Zeeman frequency at fixed field along $z$, and $a>0$ is an isotropic hyperfine constant in frequency units, with $\nu>2a$. The nuclear Zeeman and quadrupole terms are left out.
- The drive is $2\hbar\Omega S_x\cos(2\pi ft)$, so $\Omega$ is the angular Rabi frequency of the unmixed electron spin. The rotating-wave approximation is used.
- Each line is a separately driven pair of levels. All pairs have the same $T_1$ and $T_2$, and relaxation acts within the pair.
- $S_0$ is the steady value of $S_z$ without drive.

## Size for the quartet

The model atom has an assumed Zeeman frequency of 20 GHz and an assumed hyperfine constant of 3 GHz. The relaxation times are assumed to be $T_1$ = 200 ns and $T_2$ = 50 ns, and the assumed Rabi frequency $\Omega/2\pi$ is 3 MHz. All numbers below belong to this model.

Equation (1) gives $s$ = 3.55 and a width $\Gamma$ of 13.6 MHz. The displacements are as follows, with all frequencies in GHz.

| $m$ | $\nu+ma$ | $\Delta_m$ from (3) | displacement from full diagonalisation |
|---|---|---|---|
| $+3/2$ | 24.500 | 0.338 | 0.290 |
| $+1/2$ | 21.500 | 0.787 | 0.730 |
| $-1/2$ | 18.500 | 0.787 | 0.829 |
| $-3/2$ | 15.500 | 0.338 | 0.388 |

By (3), the outer lines move by 24.8 widths and the inner lines by 58.0 widths. At the frequency where (2) places an inner line, the response of that line, computed with $s$ unchanged, is the fraction

$$\frac{1+s}{1+s+(2\pi\Delta_{1/2}T_2)^2}$$

of its maximum, which is 7.44 × 10⁻⁵. A fit that holds the four centres at $\nu+ma$ therefore misses the lines, although the Lorentzian form of each line is retained.

The correction to the width is much smaller. Equation (4) lowers $\Gamma$ by 1.54 percent for the inner lines and by 0.658 percent for the outer lines.

## Proof of the line shape, and where the assumption enters

In the frame rotating at $f$, the Hamiltonian divided by $\hbar$ is $-\delta S_z+\Omega S_x$. With relaxation, the Bloch equations read

$$\dot S_x=\delta S_y-\frac{S_x}{T_2},\qquad \dot S_y=-\delta S_x-\Omega S_z-\frac{S_y}{T_2},\qquad \dot S_z=\Omega S_y-\frac{S_z-S_0}{T_1}.$$

Setting the derivatives to zero gives $S_x=\delta T_2S_y$ from the first equation. The second then gives $S_y(1+\delta^2T_2^2)=-\Omega T_2S_z$, and the third gives $S_z=S_0+\Omega T_1S_y$. With $D=1+\delta^2T_2^2+s$ the solution is

$$S_x=-S_0\frac{\Omega T_2\,\delta T_2}{D},\qquad S_y=-S_0\frac{\Omega T_2}{D},\qquad S_z=S_0\frac{1+\delta^2T_2^2}{D}.$$

Subtracting $S_0$ from $S_z$ gives (1). The magnitude of $\Delta S_z$ falls to half its maximum at $\delta^2T_2^2=1+s$. The full width in $\delta$ is thus $2\sqrt{1+s}/T_2$, and division by $2\pi$ gives $\Gamma$.

Homodyne mixing of the RF voltage with the precessing transverse spin adds $S_x$ and $S_y$ to the detected signal. With detection coefficients $\alpha,\beta_x,\beta_y$ independent of $f$, the signal is

$$\alpha\,\Delta S_z+\beta_xS_x+\beta_yS_y=-\frac{S_0}{D}\left[\alpha s+\Omega T_2\left(\beta_y+\beta_x\,\delta T_2\right)\right].$$

The term with $\beta_x$ is odd in $\delta$ and makes the line asymmetric. The numbers above refer to $\beta_x=\beta_y=0$.

The nucleus enters these equations through $\delta$. The spin Hamiltonian in frequency units is

$$\frac{H}{h}=\nu S_z+aS_zI_z+\frac a2\left(S_+I_-+S_-I_+\right).$$

If the last term is omitted, $I_z$ is conserved. Its value $m$ then shifts the electron frequency by $ma$, which is (2). The last term exchanges one unit of angular momentum between electron and nucleus, and the assumption consists in omitting it. For fixed $\Omega$ and fixed detection coefficients, a change of $f_m$ translates the whole line, including its asymmetric part.

## Proof of the displacement

The full Hamiltonian conserves $M=m_S+m_I$. For $|M|\le1$ it couples $|{\uparrow},M-\tfrac12\rangle$ to $|{\downarrow},M+\tfrac12\rangle$. The diagonal elements of this block have the mean $-a/4$ and the difference $\nu+aM$. The off-diagonal element is $\tfrac a2\sqrt{4-M^2}$. The two levels are therefore

$$\frac{E_{M,\pm}}{h}=-\frac a4\pm\frac{R_M}{2},\qquad R_M=\sqrt{(\nu+aM)^2+a^2(4-M^2)}=\sqrt{\nu^2+2M\nu a+4a^2}.$$

The two unpaired states fit the same formula: $M=2$ with the upper sign, and $M=-2$ with the lower sign because $\nu>2a$.

Line $m$ starts from the lower level with $M=m-\tfrac12$ and ends at the upper level with $M=m+\tfrac12$. Its frequency is

$$f_m=\tfrac12\left(R_{m+1/2}+R_{m-1/2}\right). \tag{5}$$

Expansion in $a/\nu$ gives

$$R_M=\nu+Ma+\frac{a^2}{2\nu}(4-M^2)-\frac{a^3}{2\nu^2}M(4-M^2)+\dots$$

The average of $M^2$ over $M=m\pm\tfrac12$ is $m^2+\tfrac14$. The second-order term of (5) is thus $\Delta_m$ as given in (3).

The third-order term of (5) is

$$-\frac{a^3}{8\nu^2}\,m\,(13-4m^2),$$

which equals $-\tfrac34a^3/\nu^2$ for both positive values of $m$ and $+\tfrac34a^3/\nu^2$ for both negative values. In the model its magnitude is 50.6 MHz. For each of the four lines, the difference between (3) and (5) exceeds the width $\Gamma$. Equation (3) gives the first correction, while fitted centres in this model call for (5).

## Proof of the width correction

The levels of a block are mixed by an angle $\theta_M$:

$$|M,+\rangle=\cos\theta_M|{\uparrow},M-\tfrac12\rangle+\sin\theta_M|{\downarrow},M+\tfrac12\rangle,$$

$$|M,-\rangle=-\sin\theta_M|{\uparrow},M-\tfrac12\rangle+\cos\theta_M|{\downarrow},M+\tfrac12\rangle,$$

with $\cos2\theta_M=(\nu+aM)/R_M$. The operator $S_x$ flips the electron and leaves $m_I$ unchanged. Between the two levels of line $m$ its matrix element is $\tfrac12c_m$, where

$$c_m=\cos\theta_{m+1/2}\cos\theta_{m-1/2}.$$

The pair is a two-level system with Rabi frequency $c_m\Omega$, so $s$ is replaced by $c_m^2s$.

To lowest order $\theta_M^2=a^2(4-M^2)/(4\nu^2)$. It follows that

$$c_m=1-\tfrac12\left(\theta_{m+1/2}^2+\theta_{m-1/2}^2\right)=1-\frac{a^2}{4\nu^2}\left(\frac{15}{4}-m^2\right)=1-\frac{\Delta_m}{2\nu}.$$

Hence $c_m^2s=s(1-\Delta_m/\nu)$ to this order. Inserting it into $\sqrt{1+s}$ and expanding gives (4). The correction vanishes as $s\to0$, because the width is then $1/(\pi T_2)$ and contains no drive.

The mixing also reduces the change of $S_z$ between the two levels from 1 to

$$\tfrac12\left(\cos2\theta_{m+1/2}+\cos2\theta_{m-1/2}\right)=1-\frac{\Delta_m}{\nu}$$

to second order. This factor scales the height of the $S_z$ signal and leaves its width unchanged.

## Consequences for reading the quartet

**Spacings.** From (3), the three spacings in order of rising frequency are

$$a+\frac{a^2}{\nu},\qquad a,\qquad a-\frac{a^2}{\nu}.$$

The full formula (5) gives 3.44, 2.90 and 2.56 GHz for the model. To second order, the distance between the outermost lines is still $3a$, so one third of it gives $a$.

**Centre.** The average of $m^2$ over the quartet is $\tfrac54$. To second order, the unweighted mean of the four frequencies is therefore $\nu+5a^2/(4\nu)$. Taking this mean for the Zeeman frequency overestimates $\nu$ by 2.81 percent in the model.

**Power.** The displacement (3) does not contain $\Omega$, whereas $\Gamma$ grows with it. By (1), half the width equals $\Delta_m$ when

$$\Omega=\sqrt{\frac{(2\pi\Delta_mT_2)^2-1}{T_1T_2}}.$$

For the inner lines this corresponds to $\Omega/2\pi$ = 394 MHz, compared with the 3 MHz assumed for the model.